# Best trap position for elastic two-step tunnelling through a triangular barrier: test program

```python
"""
Result under test: an electron tunnels elastically through a triangular barrier
(height phi at the metal, zero at x = w) by way of one trap at x = s*w.
With equal prefactors the two-step rate is greatest where the two WKB actions
are equal, at s = 1 - 2**(-2/3) = 0.370 from the high side.
Symbols: kappa0 = decay constant at the metal, S = WKB action of the whole
barrier, G = 2*S = direct exponent, S1 and S2 = actions before and after the trap,
r = ratio of the prefactors of the first and second step.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy

# ---------- inputs: rough typical values for a metal contact on n-type GaN ----------
phi = 1.0              # eV
field = 1.0            # MV/cm
mass = 0.2             # electron masses
doping = 1e17          # cm^-3
temperature = 300.0    # K
eps_static, eps_fast = 9.0, 5.3
gap = 3.4              # eV
breakdown_field = 3.0  # MV/cm, rough
e_charge = const.e
slope = field * 0.1    # eV/nm
w = phi / slope        # nm
kappa0 = np.sqrt(2 * mass * const.m_e * phi * e_charge) / const.hbar * 1e-9
S = 2 / 3 * kappa0 * w
G = 2 * S
s_opt = 1 - 2 ** (-2 / 3)


def actions(s, energy=0.0, power=0.5):
    """Both actions by quadrature; energy in units of phi, s in units of w."""
    end = 1 - energy

    def decay(u):
        return kappa0 * w * max(end - u, 0.0) ** power
    return quad(decay, 0, s)[0], quad(decay, s, end)[0]


def log_rate(s, r=1.0):
    """Log of the series rate c1*c2/(c1+c2), with c1 = r*P1 and c2 = P2."""
    first, second = actions(s)
    return -np.logaddexp(2 * first - np.log(r), 2 * second)


def shifted_position(r, exponent):
    return 1 - ((1 - np.log(r) / exponent) / 2) ** (2 / 3)


# ---------- actions, optimum and scaling with energy ----------
for s in (0.1, 0.37, 0.8):
    first, second = actions(s)
    assert abs(second - S * (1 - s) ** 1.5) < 1e-6 * S
    assert abs(first + second - S) < 1e-6 * S


def best_position(r):
    return minimize_scalar(lambda s: -log_rate(s, r), bounds=(0.05, 0.9),
                           method="bounded", options={"xatol": 1e-9}).x


s_numeric = best_position(1.0)
assert abs(s_numeric - s_opt) < 1e-5
s_r10 = shifted_position(10.0, G)
assert abs(best_position(10.0) - s_r10) < 1e-5


def imbalance(s, energy, power):
    first, second = actions(s, energy, power)
    return first - second


s_high = brentq(imbalance, 0.01, 0.69, args=(0.3, 0.5))
assert abs(s_high - 0.7 * s_opt) < 1e-6
s_parabolic = brentq(imbalance, 0.01, 0.9, args=(0.0, 1.0))
assert abs(s_parabolic - (1 - 1 / np.sqrt(2))) < 1e-7

# ---------- series rate from the time-dependent trap occupancy ----------
c1, c2, f_metal, f_semi = 0.7, 2.1, 0.5, 0.1
run = solve_ivp(lambda t, f: c1 * (f_metal - f) + c2 * (f_semi - f),
                (0, 15), [0.9], rtol=1e-9, atol=1e-11)
flow = c2 * (run.y[0, -1] - f_semi)
assert abs(flow - c1 * c2 / (c1 + c2) * (f_metal - f_semi)) < 1e-7

# ---------- sharpness of the optimum ----------
peak = log_rate(s_opt)
assert abs(peak - (-S - np.log(2))) < 1e-6
half_low = brentq(lambda s: log_rate(s) - peak + np.log(2), 0.1, s_opt)
half_high = brentq(lambda s: log_rate(s) - peak + np.log(2), s_opt, 0.8)
for edge, sign in ((half_low, 1), (half_high, -1)):
    formula = 1 - ((1 + sign * np.arccosh(2) / S) / 2) ** (2 / 3)
    assert abs(edge - formula) < 1e-6
middle_ratio = np.exp(log_rate(0.5) - peak)
assert abs(middle_ratio * np.cosh(S * (1 - 2 * 0.5 ** 1.5)) - 1) < 1e-5

# ---------- one-dimensional wave mechanics: delta-function trap between Airy solutions ----------
# Lengths in w, energies in phi; g = kappa0*w; metal kinetic energy = 5*phi.
metal_ratio = np.sqrt(5.0)


def log_slopes(s, energy, g):
    """Logarithmic derivatives at the trap of the waves leaving right and left."""
    a, k = g ** (2 / 3), metal_ratio * g
    A, Ap, B, Bp = airy(a * (1 - energy - s))
    A0, Ap0, B0, Bp0 = airy(a * (1 - energy))
    right = -a * (Bp + 1j * Ap) / (B + 1j * A)
    c = (-Ap0 + 1j * k / a * A0) / (Bp0 - 1j * k / a * B0)
    left = -a * (Ap + c * Bp) / (A + c * B)
    return right, left


def resonance(s, g):
    """Outflow to the left and right, energy slope, and strength of the trap."""
    right, left = log_slopes(s, 0.0, g)
    step = 1e-4
    up, down = log_slopes(s, step, g), log_slopes(s, -step, g)
    stiffness = ((up[0] - up[1]) - (down[0] - down[1])).real / (2 * step)
    return -left.imag, right.imag, stiffness, -(right - left).real


def transmission(s, energy, g, trap_strength):
    """Scattering solution carried from the far side back to the metal."""
    a, k = g ** (2 / 3), metal_ratio * g
    A, Ap, B, Bp = airy(a * (1 - energy - s))
    A0, Ap0, B0, Bp0 = airy(a * (1 - energy))
    value = B + 1j * A
    z_slope = (Bp + 1j * Ap) - trap_strength * value / a
    alpha = np.pi * (value * Bp - z_slope * B)
    beta = np.pi * (z_slope * A - value * Ap)
    psi = alpha * A0 + beta * B0
    dpsi = -a * (alpha * Ap0 + beta * Bp0)
    incident = (psi + dpsi / (1j * k)) / 2
    return a / np.pi / (k * abs(incident) ** 2)


g_example = kappa0 * w
for s in (0.33, 0.40):
    out_l, out_r, stiffness, strength = resonance(s, g_example)
    width = (out_l + out_r) / abs(stiffness)
    top = 4 * out_l * out_r / (out_l + out_r) ** 2
    for angle in (-1.0, 0.0, 1.0):
        direct = transmission(s, width * np.tan(angle), g_example, strength)
        assert abs(direct / (top * np.cos(angle) ** 2) - 1) < 1e-3


def minus_log_area(s, g):
    out_l, out_r, stiffness, _ = resonance(s, g)
    return -np.log(out_l * out_r / ((out_l + out_r) * abs(stiffness)))


r_wave = 4 * metal_ratio / (1 + metal_ratio ** 2)
balance = brentq(lambda s: np.log(resonance(s, g_example)[0]
                                  / resonance(s, g_example)[1]), 0.2, 0.6)
# Tolerance: relative WKB corrections of a few percent in r, divided by G.
assert abs(balance - shifted_position(r_wave, G)) < 1e-3
wave_rows = []
for exponent in (G, 4 * G, 12 * G):
    best = minimize_scalar(minus_log_area, bounds=(0.25, 0.5), method="bounded",
                           args=(0.75 * exponent,), options={"xatol": 1e-7}).x
    # The expected offset is of order 0.42*ln(r)/G, with smaller corrections.
    assert abs(best - s_opt) < 0.25 / exponent
    wave_rows.append((exponent, best))
assert abs(wave_rows[2][1] - s_opt) < abs(wave_rows[0][1] - s_opt)

# ---------- neglected effects: maximize the rate again in a changed barrier ----------
cell = 0.001                                     # nm
x = (np.arange(12000) + 0.5) * cell
coulomb = e_charge / (4 * np.pi * const.epsilon_0) * 1e9    # eV nm in vacuum
bend = e_charge * doping * 1e6 / (2 * eps_static * const.epsilon_0) * 1e-18


def best_trap(image=False, doped=False, two_band=False, charged=False):
    """Best trap position in nm and log of its series rate."""
    base = phi - slope * x
    if image:
        base = base - coulomb / (4 * eps_fast * x)
    if doped:
        base = base + bend * x ** 2
    best = (-np.inf, 0.0)
    for j in range(200, 601):
        trap, index = j * 0.01, j * 10
        barrier = base
        if charged:
            barrier = base + coulomb / eps_static * (1 / (x + trap)
                                                     - 1 / abs(x - trap))
        barrier = np.maximum(barrier, 0)
        if two_band:
            barrier = barrier * (1 - barrier / gap)
        decay = kappa0 * np.sqrt(barrier / phi)
        first = decay[:index].sum() * cell
        second = decay[index:].sum() * cell
        best = max(best, (-np.logaddexp(2 * first, 2 * second), trap))
    return best[1], best[0]


plain = best_trap()
assert abs(plain[0] - s_opt * w) < 0.011         # search step is 0.01 nm
assert abs(plain[1] - peak) < 0.01
cases = {
    "image force (classical potential kept up to the metal surface)": best_trap(image=True),
    "doping curvature": best_trap(doped=True),
    "two-band dispersion": best_trap(two_band=True),
    "these three together": best_trap(image=True, doped=True, two_band=True),
    "charged empty trap (clipped WKB, overstates the factor)": best_trap(charged=True),
}
for position, _ in cases.values():
    assert 2.01 < position < 5.99                # optimum lies inside the search range

# ---------- temperature: which energy above the Fermi level dominates ----------
# Boltzmann supply from the Fermi level upwards, parabolic band.
kT = const.k * temperature / e_charge
levels = np.linspace(0, 1, 20001)
direct_log = -levels * phi / kT - G * (1 - levels) ** 1.5
two_step_log = -levels * phi / kT - S * (1 - levels) ** 1.5
e_direct = levels[np.argmax(direct_log)] * phi
e_two_step = levels[np.argmax(two_step_log)] * phi
assert abs(e_direct - phi * (1 - (phi / kT / (1.5 * G)) ** 2)) < 1e-4
assert e_two_step == 0.0

depletion_bias = (eps_static * const.epsilon_0 * (field * 1e8) ** 2
                  / (2 * e_charge * doping * 1e6))

# ---------- output ----------
print(f"barrier height: {phi:.2f} eV; field: {field:.2f} MV/cm")
print(f"mass: {mass:.2f} electron masses; doping: {doping:.1e} cm^-3")
print(f"static and fast relative permittivity: {eps_static:.1f}, {eps_fast:.1f}")
print(f"band gap: {gap:.1f} eV; temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"barrier width w: {w:.2f} nm")
print(f"decay constant at metal: {kappa0:.4f} 1/nm")
print(f"whole action S: {S:.3f}; direct exponent G: {G:.3f}")
print(f"optimum fraction, formula: {s_opt:.5f}; maximized rate: {s_numeric:.5f}")
print(f"optimum position: {s_opt * w:.3f} nm from metal")
print(f"required trap depth: {phi * (1 - s_opt):.3f} eV")
print(f"actions at optimum S1, S2: {actions(s_opt)[0]:.3f}, {actions(s_opt)[1]:.3f}")
print(f"direct factor exp(-2S): {np.exp(-G):.3e}")
print(f"one-step factor at optimum exp(-S): {np.exp(-S):.3e}")
print(f"two-step factor exp(-S)/2: {np.exp(peak):.3e}")
print(f"two-step over direct factor: {np.exp(peak + G):.3e}")
print(f"half-rate window: {half_low * w:.3f} to {half_high * w:.3f} nm")
print(f"half-rate window width: {(half_high - half_low) * w:.3f} nm")
print(f"rate at middle / rate at optimum: {middle_ratio:.4f}")
print(f"decay length at optimum trap: {1 / (kappa0 * np.sqrt(1 - s_opt)):.3f} nm")
print(f"fraction of w at energy 0.3 phi above foot: {s_high:.4f}")
print(f"optimum fraction, parabolic barrier: {s_parabolic:.4f}")
print(f"position for prefactor ratio 10: {s_r10 * w:.3f} nm")
print(f"wave model: metal kinetic energy / phi: {metal_ratio ** 2:.1f}")
print(f"wave model: prefactor ratio r: {r_wave:.3f}")
print(f"wave model: equal-width fraction: {balance:.5f}")
print(f"shift formula for that r: {shifted_position(r_wave, G):.5f}")
for exponent, best in wave_rows:
    print(f"wave model: G = {exponent:.1f}, best fraction = {best:.5f}")
print("neglected effects: best position, rate relative to plain model")
for name, (position, value) in cases.items():
    print(f"  {name}: {position:.2f} nm, factor {np.exp(value - plain[1]):.3g}")
print(f"dominant energy above Fermi level (Boltzmann supply), direct: {e_direct:.3f} eV")
print(f"dominant energy above Fermi level (Boltzmann supply), two-step: {e_two_step:.3f} eV")
print(f"exponent slope, direct: {1.5 * G / phi:.2f} 1/eV; 1/kT: {1 / kT:.2f} 1/eV")
print(f"exponent slope, two-step: {1.5 * S / phi:.2f} 1/eV")
print(f"total band bending for this field and doping: {depletion_bias:.1f} V")
print(f"rough breakdown field: {breakdown_field:.1f} MV/cm")
print(f"field / rough breakdown field: {field / breakdown_field:.2f}")
print("all assertions hold")
```

It prints:

```
barrier height: 1.00 eV; field: 1.00 MV/cm
mass: 0.20 electron masses; doping: 1.0e+17 cm^-3
static and fast relative permittivity: 9.0, 5.3
band gap: 3.4 eV; temperature: 300 K; kT: 0.02585 eV
barrier width w: 10.00 nm
decay constant at metal: 2.2912 1/nm
whole action S: 15.274; direct exponent G: 30.549
optimum fraction, formula: 0.37004; maximized rate: 0.37004
optimum position: 3.700 nm from metal
required trap depth: 0.630 eV
actions at optimum S1, S2: 7.637, 7.637
direct factor exp(-2S): 5.406e-14
one-step factor at optimum exp(-S): 2.325e-07
two-step factor exp(-S)/2: 1.163e-07
two-step over direct factor: 2.150e+06
half-rate window: 3.343 to 4.068 nm
half-rate window width: 0.725 nm
rate at middle / rate at optimum: 0.0228
decay length at optimum trap: 0.550 nm
fraction of w at energy 0.3 phi above foot: 0.2590
optimum fraction, parabolic barrier: 0.2929
position for prefactor ratio 10: 4.021 nm
wave model: metal kinetic energy / phi: 5.0
wave model: prefactor ratio r: 1.491
wave model: equal-width fraction: 0.37598
shift formula for that r: 0.37554
wave model: G = 30.5, best fraction = 0.37472
wave model: G = 122.2, best fraction = 0.37136
wave model: G = 366.6, best fraction = 0.37049
neglected effects: best position, rate relative to plain model
  image force (classical potential kept up to the metal surface): 3.80 nm, factor 1.98
  doping curvature: 3.73 nm, factor 0.882
  two-band dispersion: 3.87 nm, factor 4.17
  these three together: 3.97 nm, factor 6.14
  charged empty trap (clipped WKB, overstates the factor): 3.61 nm, factor 9.82
dominant energy above Fermi level (Boltzmann supply), direct: 0.287 eV
dominant energy above Fermi level (Boltzmann supply), two-step: 0.000 eV
exponent slope, direct: 45.82 1/eV; 1/kT: 38.68 1/eV
exponent slope, two-step: 22.91 1/eV
total band bending for this field and doping: 24.9 V
rough breakdown field: 3.0 MV/cm
field / rough breakdown field: 0.33
all assertions hold
```
